# Inferring a d-band width and its volume dependence from finite-temperature pressures

When electrons occupy a band thermally, the pressure at fixed temperature is minus the volume derivative of the free energy $F=E-TS$, not of the internal energy $E$. Here this rule turns entropies and pressures into two parameters of a rectangular d-band model of molybdenum.

## The problem

The nuclei are fixed, and the electrons have temperature $T$. All energies, entropies and volumes are per atom. The model has these premises:

- The d band holds ten spin orbitals per atom, spread uniformly over a width $W$. Energies $\varepsilon$ are measured from the band centre, so the density of states is $10/W$ for $|\varepsilon|<W/2$ and zero outside.
- The band holds an assumed five electrons at every temperature and volume.
- The width depends on volume, with $m=-\,d\ln W/d\ln V$.
- All other energy, including the shift of the band centre, is a function $U(V)$ independent of temperature.

The volume is fixed at an assumed $V=$ 16 Å³. The data below were made for this exercise and rounded as printed output would be. Pressure is positive when the cell pushes outwards.

| $kT$ (eV) | $T$ (K) | $TS$ (meV) | $P$ (GPa) |
|---|---|---|---|
| 0.10 | 1160 | 36 | 0.80 |
| 0.20 | 2320 | 139 | 1.60 |
| 0.30 | 3480 | 316 | 3.03 |

The errors are taken as independent, with zero mean and standard deviations $\sigma_s=$ 2 meV for $TS$ and $\sigma_P=$ 0.03 GPa for $P$. The temperatures and the volume carry no error. Find $W$ and $m$ with their standard errors.

## Step 1: the variational principle

For a density operator $\rho$ (positive, with unit trace), temperature $T$ and chemical potential $\mu$, define

$$\Omega[\rho]=\mathrm{Tr}\,\rho\,(H-\mu N+kT\ln\rho).$$

Let $\rho_0=e^{-(H-\mu N)/kT}/\Xi$, where $\Xi$ is the finite trace that normalises it. Then $H-\mu N=-kT\ln\rho_0-kT\ln\Xi$, and substitution gives

$$\Omega[\rho]=-kT\ln\Xi+kT\,\mathrm{Tr}\,\rho(\ln\rho-\ln\rho_0).$$

By Klein's inequality the last trace is non-negative, and it vanishes when $\rho=\rho_0$. The grand-canonical operator therefore minimises $\Omega$. This is Mermin's variational principle.

In Kohn–Sham form the entropy is that of independent electrons. If spin orbital $i$ is occupied with probability $f_i$,

$$S=-k\sum_i\left[f_i\ln f_i+(1-f_i)\ln(1-f_i)\right].$$

Take the exchange–correlation functional to be independent of temperature. At fixed electron number $N$, the function to make stationary is $F=E-TS$. Janak's theorem gives $\partial E/\partial f_i=\varepsilon_i$, so with $\mu$ as the multiplier for $\sum_i f_i=N$,

$$\varepsilon_i-\mu+kT\ln\frac{f_i}{1-f_i}=0
\quad\Rightarrow\quad
f_i=\frac{1}{e^{(\varepsilon_i-\mu)/kT}+1}.$$

## Step 2: which derivative is the force?

Let $\lambda$ be a nuclear coordinate or a strain. Write the orbitals in a basis that stays orthonormal as $\lambda$ changes; for a strain, the basis functions are scaled with the cell. Because $E$ is stationary in the orbital coefficients, their response drops out at first order. The occupations contribute

$$\sum_i\left(\varepsilon_i+kT\ln\frac{f_i}{1-f_i}\right)\frac{df_i}{d\lambda}
=\mu\sum_i\frac{df_i}{d\lambda}=0,$$

since $N$ is fixed. What remains is the Hellmann–Feynman derivative, taken at fixed coefficients and occupations:

$$\left(\frac{\partial F}{\partial\lambda}\right)_{T}=\left(\frac{\partial E}{\partial\lambda}\right)_{f},
\qquad
\left(\frac{\partial E}{\partial\lambda}\right)_{T}=\left(\frac{\partial E}{\partial\lambda}\right)_{f}+T\left(\frac{\partial S}{\partial\lambda}\right)_{T}.$$

The second relation follows from $E=F+TS$. A force is minus the first derivative. The internal energy at fixed temperature has an additional entropy term in its slope.

## Step 3: the rectangular band

At $\mu=0$ the Fermi function obeys $f(\varepsilon)+f(-\varepsilon)=1$. The band then holds five electrons at every $T$ and $W$, so $\mu$ stays at the band centre.

Set $u=\varepsilon/kT$ and $b=W/(2kT)$. Folding the lower half of the band onto the upper half gives

$$TS=\frac{20(kT)^2}{W}\int_0^b\left[\ln(1+e^{-u})+\frac{u}{e^u+1}\right]du,$$

$$E_{\rm band}=-\frac{5}{4}\,W+\frac{20(kT)^2}{W}\int_0^b\frac{u\,du}{e^u+1}.$$

Extended to infinity, the integrals are $\pi^2/6$ and $\pi^2/12$. The omitted tails are bounded by replacing the integrands with $(1+u)e^{-u}$ and $ue^{-u}$. Relative to the full integrals, both tails are at most $12(1+b)e^{-b}/\pi^2$. This bound will be evaluated once $W$ is known. With the extended integrals,

$$TS=A\,(kT)^2,\qquad A=\frac{10\pi^2}{3}\,\frac{1}{W},\qquad
E_{\rm band}=-\frac{5}{4}\,W+\frac{A}{2}(kT)^2.$$

For the pressure, use Step 2. Each level is proportional to $W$, so at fixed occupations $\partial E_{\rm band}/\partial W=E_{\rm band}/W$. With $dW/dV=-mW/V$,

$$P=-\left(\frac{\partial F}{\partial V}\right)_T=-U'(V)+\frac{mE_{\rm band}}{V}
=P_0+G\,(kT)^2,\qquad G=\frac{m}{2}\,\frac{A}{V}.$$

The cold pressure $P_0=-U'(V)-\frac{5}{4}\,\frac{mW}{V}$ absorbs the unknown $U$. Both data columns are now straight lines in $x=(kT)^2$: the entropy line passes through the origin, and the pressure line has a free intercept.

## Step 4: inversion

Write $s_i$ for the entries of the $TS$ column. Least squares gives

$$A=\frac{\sum_i x_is_i}{\sum_i x_i^2},\qquad
G=\frac{\sum_i(x_i-\bar x)P_i}{\sum_i(x_i-\bar x)^2},\qquad
P_0=\bar P-G\bar x,$$

where bars denote means over the three rows. The data yield

- $A=$ 3.51 eV⁻¹,
- $G=$ 27.9 GPa/eV²,
- $P_0=$ 0.506 GPa.

The parameters follow by solving the definitions of $A$ and $G$:

$$W=\frac{10\pi^2}{3A},\qquad m=2\,\frac{VG}{A}.$$

Hence $W=$ 9.38 eV and $m=$ 1.59. All six residuals are smaller in magnitude than the stated standard deviations.

The tail bound is largest at the highest temperature, where $b=$ 15.6. Its value there is 3.3 × 10⁻⁶, which is smaller than the relative standard error of $A$ derived next.

## Step 5: how data errors carry through

The slopes are linear in the data. For independent errors, their variances add with squared coefficients:

$$\sigma_A=\frac{\sigma_s}{\sqrt{\sum_i x_i^2}},\qquad
\sigma_G=\frac{\sigma_P}{\sqrt{\sum_i(x_i-\bar x)^2}}.$$

Let $r_A=\sigma_A/A$ and $r_G=\sigma_G/G$. Here $r_A=$ 0.58% and $r_G=$ 1.9%. To first order in the errors,

$$\delta\ln W=-\delta\ln A,\qquad
\delta\ln m=\delta\ln G-\delta\ln A.$$

Since $A$ and $G$ come from independent columns,

$$\frac{\sigma_W}{W}=r_A,\qquad
\frac{\sigma_m}{m}=\sqrt{r_A^2+r_G^2}.$$

The result of the inversion is therefore

- $W=$ 9.38 ± 0.05 eV,
- $m=$ 1.59 ± 0.03.

The pressure data supply 91% of the variance of $m$. Reducing $\sigma_P$ thus improves $m$ more than reducing $\sigma_s$ by the same factor.

The two results share the error of $A$. Their correlation coefficient is

$$\frac{r_A}{\sqrt{r_A^2+r_G^2}},$$

which equals 0.29. The ratio $\frac{m}{W}=\frac{3}{5\pi^2}\,VG$ does not contain $A$, so the entropy errors cancel from it.

## Step 6: what the wrong derivative would do

Since $A\propto1/W$, its logarithmic volume derivative is $d\ln A/d\ln V=m$. Differentiating the internal energy at fixed temperature gives

$$-\left(\frac{\partial E}{\partial V}\right)_T=P_0-G\,(kT)^2.$$

The thermal term has the magnitude of the true thermal pressure but the opposite sign. Equating the tabulated pressures with this expression would return $m=$ −1.59, a band that widens on expansion.

The same sign decides how a cell relaxes. Compiled room-temperature elastic constants of bcc Mo (Blaschke) are $C_{11}=$ 463.7 GPa and $C_{12}=$ 157.8 GPa. For a cubic crystal the bulk modulus is

$$B=\frac{C_{11}+2C_{12}}{3},$$

which gives 260 GPa. Assign this stiffness to the cold model solid, and hold $B$ and $G$ constant over the small volume change:

$$P(V',T)=P_0+G(kT)^2-B\ln(V'/V).$$

Setting this pressure to zero with and without the thermal term, and subtracting, gives a change of $G(kT)^2/B$ in $\ln V'$. The linear strain is one third of that:

$$\delta=\frac{G(kT)^2}{3B}.$$

At $kT=$ 0.20 eV the model cell expands by $\delta=$ 0.143%. With $B$ taken as free of error, the standard error of $\delta$ is 0.0027%, in the same units of strain. Minimising $E$ at fixed temperature would instead contract the cell by $\delta$, leaving its edge wrong by $2\delta$, or 0.287%. A relaxation at finite electronic temperature must therefore pair the Hellmann–Feynman stress with $F$.